# Separating Mosaic Tilt from Lateral Coherence in GaN Transverse X-ray Scans: test program

```python
"""
Result under test: separation of mosaic tilt and lateral coherence length
from the integral breadths of transverse scans through GaN 0002, 0004, 0006.
Q: scattering vector (1/nm); y: Q times the angular integral breadth (1/nm).
L: integral of the normalized lateral coherence function (nm).
size breadth = 2 pi/L; tilt breadth in q = alpha Q.
Two Lorentzians add linearly, two Gaussians in quadrature, and a mixed pair
gives y = BG/erfcx(BL/(sqrt(pi) BG)). On noiseless data the linear and the
quadrature fits bracket the true L and alpha for all four shape pairings.
All material and instrument inputs are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, least_squares
from scipy.special import erfcx, voigt_profile

pi = np.pi
arcsec = pi / (180 * 3600)
rng = np.random.default_rng(12)

c_axis = 0.5185
photon_energy = 8050.0
L_true = 500.0
tilt_true = 200.0 * arcsec
orders = np.array([2, 4, 6])
wavelength = constants.h * constants.c / (photon_energy * constants.e) * 1e9
k = 2 * pi / wavelength
Q = 2 * pi * orders / c_axis
theta = np.arcsin(Q / (2 * k))
size_breadth = 2 * pi / L_true


def factor(x, breadth, shape):
    """Fourier factor of a unit-area line with this integral breadth."""
    if shape == "L":
        return np.exp(-breadth * np.abs(x) / pi)
    return np.exp(-(breadth * x) ** 2 / (4 * pi))


def breadth_by_integral(a, b, shape_a, shape_b, extra=None):
    x = np.linspace(0, 40 * pi / max(a, b), 20001)
    f = factor(x, a, shape_a) * factor(x, b, shape_b)
    if extra is not None:
        f = f * extra(x)
    return pi / simpson(f, x=x)


def voigt_breadth(lorentz, gauss):
    return gauss / erfcx(lorentz / (np.sqrt(pi) * gauss))


def weighted_line(u, v, weight):
    matrix = np.column_stack([np.ones_like(u), u]) * weight[:, None]
    return np.linalg.lstsq(matrix, v * weight, rcond=None)[0]


def linear_rule(q, y):
    a, alpha = weighted_line(q, y, 1 / y)
    return 2 * pi / a, alpha


def quadrature_rule(q, y):
    a2, alpha2 = weighted_line(q**2, y**2, 1 / y**2)
    return 2 * pi / np.sqrt(a2), np.sqrt(alpha2)


def mixed_rule(q, y):
    """Lorentzian size and Gaussian tilt."""
    def residual(p):
        return np.log(voigt_breadth(np.exp(p[0]), np.exp(p[1]) * q) / y)
    start = np.log([np.mean(y) / 3, np.mean(y / q) / 1.3])
    fit = least_squares(residual, start, xtol=1e-13, ftol=1e-13, gtol=1e-13)
    return 2 * pi / np.exp(fit.x[0]), np.exp(fit.x[1])


# Explicit atoms: size breadth is constant in q, tilt shifts the angle.
columns, planes, spacing, block_tilt = 200, 10, 0.3, 0.003
x0, z0 = np.meshgrid((np.arange(columns) - (columns - 1) / 2) * spacing,
                     (np.arange(planes) - (planes - 1) / 2) * c_axis / 2)
x0, z0 = x0.ravel(), z0.ravel()
x_atom = x0 * np.cos(block_tilt) + z0 * np.sin(block_tilt)
z_atom = -x0 * np.sin(block_tilt) + z0 * np.cos(block_tilt)
for q in Q:
    expected = 2 * pi / (columns * spacing)
    angle = np.linspace(-20, 20, 1201) * expected / q
    phase = q * (np.outer(np.sin(angle), x_atom)
                 + np.outer(np.cos(angle), z_atom))
    intensity = np.abs(np.exp(1j * phase).sum(axis=1)) ** 2
    area = trapezoid(intensity, angle) / (1 - 1 / (20 * pi**2))
    assert abs(q * area / x_atom.size**2 / expected - 1) < 0.01
    assert abs(angle[np.argmax(intensity)] - block_tilt) <= angle[1] - angle[0]

# Blocks with exponentially distributed widths, summed incoherently.
mean_width = L_true / 2
width = np.linspace(0, 25 * mean_width, 2001)
width_density = np.exp(-width / mean_width) / mean_width
q_grid = np.linspace(0, 0.62, 4001)
block_intensity = np.empty_like(q_grid)
for first in range(0, q_grid.size, 500):
    part = q_grid[first:first + 500]
    wave = (width * np.sinc(np.outer(part, width) / (2 * pi))) ** 2
    block_intensity[first:first + 500] = trapezoid(
        wave * width_density, width, axis=1)
# The tail beyond the grid uses the mean value 1/2 of the squared sine.
block_area = 2 * trapezoid(block_intensity, q_grid) + 4 / q_grid[-1]
assert abs(block_area / block_intensity[0] / size_breadth - 1) < 2e-3
L_moments = (trapezoid(width**2 * width_density, width)
             / trapezoid(width * width_density, width))
assert abs(L_moments / L_true - 1) < 1e-3
block_spline = CubicSpline(q_grid, block_intensity)
half_q = brentq(lambda q: block_spline(q) - block_intensity[0] / 2, 1e-4, 0.02)
L_wrong_factor = 0.9 * 2 * pi / (2 * half_q)

scan = np.arange(-1200.0, 1201.0, 10.0)
tilt_sigma = tilt_true / np.sqrt(2 * pi)
tilt_nodes = np.linspace(-6, 6, 241) * tilt_sigma
tilt_weight = np.exp(-(tilt_nodes / tilt_sigma) ** 2 / 2)
tilt_weight /= tilt_weight.sum()
clean_scans = []
for q in Q:
    offset = q * np.abs(scan[:, None] * arcsec - tilt_nodes)
    profile = block_spline(offset) @ tilt_weight
    formula = voigt_profile(q * scan * arcsec, q * tilt_sigma, 2 / L_true)
    error = profile / block_area - formula
    assert np.max(np.abs(error)) < 2e-3 * formula.max()
    clean_scans.append(profile / profile.max())

# Breadth rules and fits for all four pairings.
rule_results = {}
for pair in ("LL", "GG", "LG", "GL"):
    y = np.array([breadth_by_integral(size_breadth, tilt_true * q, *pair)
                  for q in Q])
    if pair == "LL":
        assert np.allclose(y, size_breadth + tilt_true * Q, rtol=1e-7)
    elif pair == "GG":
        assert np.allclose(y, np.hypot(size_breadth, tilt_true * Q), rtol=1e-7)
    elif pair == "LG":
        assert np.allclose(y, voigt_breadth(size_breadth, tilt_true * Q),
                           rtol=1e-7)
        y_mixed = y
    else:
        assert np.allclose(y, voigt_breadth(tilt_true * Q, size_breadth),
                           rtol=1e-7)
    lin, quad = linear_rule(Q, y), quadrature_rule(Q, y)
    assert quad[0] <= L_true * (1 + 1e-6) and lin[0] >= L_true * (1 - 1e-6)
    assert lin[1] <= tilt_true * (1 + 1e-6)
    assert quad[1] >= tilt_true * (1 - 1e-6)
    rule_results[pair] = (lin, quad)
assert np.allclose(rule_results["LL"][0], (L_true, tilt_true), rtol=1e-6)
assert np.allclose(rule_results["GG"][1], (L_true, tilt_true), rtol=1e-6)
assert np.allclose(mixed_rule(Q, y_mixed), (L_true, tilt_true), rtol=1e-5)

# Bracket and bounds with random parameters, reflections and weights.
for trial in range(400):
    q = np.cumsum(rng.uniform(0.2, 1.0, rng.integers(3, 7)))
    a, alpha = 1.0, 10 ** rng.uniform(-1, 1)
    weights = rng.uniform(0.1, 3, q.size)
    for pair in ("LL", "GG", "LG", "GL"):
        if pair == "LL":
            y = a + alpha * q
        elif pair == "GG":
            y = np.hypot(a, alpha * q)
        elif pair == "LG":
            y = voigt_breadth(a, alpha * q)
        else:
            y = voigt_breadth(alpha * q, a)
        a_lin, alpha_lin = weighted_line(q, y, weights)
        a2, alpha2 = weighted_line(q**2, y**2, weights)
        tol = 1e-8
        assert -tol < a_lin <= a + tol and a2 >= a**2 - tol
        assert alpha_lin <= alpha + tol and alpha2 >= alpha**2 - tol
        if pair == "LG":
            assert a_lin >= 2 * a / pi - tol
            assert alpha2 <= pi * alpha**2 + tol
        if pair == "GL":
            assert alpha_lin >= 2 * alpha / pi - tol

# Noisy scans; the square root makes the Poisson scatter nearly uniform.
peak_counts, background, runs = 10000.0, 10.0, 100


def fit_scan(counts):
    def residual(p):
        height, centre, sigma, gamma, floor = p
        sigma, gamma = abs(sigma), abs(gamma)
        shape = (voigt_profile(scan - centre, sigma, gamma)
                 / voigt_profile(0, sigma, gamma))
        model = abs(height) * shape + abs(floor)
        return 2 * (np.sqrt(counts + 0.375) - np.sqrt(model + 0.125))
    fit = least_squares(residual, [9000, 1, 75, 25, 8], x_scale="jac")
    assert fit.success
    sigma, gamma = np.abs(fit.x[2:4])
    return (1 / voigt_profile(0, sigma, gamma), pi * gamma,
            np.sqrt(2 * pi) * sigma)


scan_fits = np.empty((runs, 3, 3))
noisy = {"linear": [], "quadrature": [], "mixed": []}
for run in range(runs):
    for j in range(3):
        counts = rng.poisson(peak_counts * clean_scans[j] + background)
        scan_fits[run, j] = fit_scan(counts)
    y = Q * scan_fits[run, :, 0] * arcsec
    noisy["linear"].append(linear_rule(Q, y))
    noisy["quadrature"].append(quadrature_rule(Q, y))
    noisy["mixed"].append(mixed_rule(Q, y))
noisy = {name: np.array(values) for name, values in noisy.items()}
for column, truth in enumerate((L_true, tilt_true)):
    values = noisy["mixed"][:, column]
    allowance = 4 * values.std(ddof=1) / np.sqrt(runs) + 0.005 * truth
    assert abs(values.mean() - truth) < allowance
mean_fit = scan_fits.mean(axis=0)
assert np.allclose(mean_fit[:, 1] * arcsec * Q, size_breadth, rtol=0.04)
assert np.allclose(mean_fit[:, 2] * arcsec, tilt_true, rtol=0.01)
scatter = 100 * scan_fits[:, :, 0].std(axis=0, ddof=1) / mean_fit[:, 0]
lin, quad = rule_results["LG"]
misfit_lin = 100 * np.max(np.abs((2*pi/lin[0] + lin[1]*Q) / y_mixed - 1))
misfit_quad = 100 * np.max(np.abs(
    np.hypot(2*pi/quad[0], quad[1]*Q) / y_mixed - 1))

# Neglected effects, inserted in the breadth and then fitted as if absent.
resolution = 12 * arcsec
beam, bow_radius = 1e6, 1e10
thickness, strain = 2000.0, 1e-4


def apparent(extra_for_reflection):
    y = np.array([breadth_by_integral(
        size_breadth, tilt_true * q, "L", "G", extra_for_reflection(q, t))
        for q, t in zip(Q, theta)])
    return mixed_rule(Q, y)


bow_breadth = 2 * k * beam / bow_radius
for q, t in zip(Q, theta):
    impact = np.cos(t) + np.array([-0.5, 0.5]) * beam / bow_radius
    normal_spread = abs(np.diff(np.arccos(impact))[0])
    assert abs(q * normal_spread / bow_breadth - 1) < 1e-3
with_resolution = apparent(
    lambda q, t: lambda x: factor(x, resolution * q, "G"))
with_bow = apparent(
    lambda q, t: lambda x: np.sinc(bow_breadth * x / (2 * pi)))
with_thickness = apparent(
    lambda q, t: lambda x: np.clip(1 - x * np.tan(t) / thickness, 0, None))
with_strain = apparent(
    lambda q, t: lambda x: factor(x, strain * q * np.tan(t), "G"))
assert abs(with_resolution[0] / L_true - 1) < 1e-4
assert abs(with_resolution[1] / np.hypot(tilt_true, resolution) - 1) < 1e-5
assert with_bow[0] < L_true

# Open detector: integrate a Gaussian peak along the true Ewald circle.
sigma_x, sigma_z = 0.01, 0.02
for q, t in zip(Q, theta):
    reach = 7 * np.hypot(sigma_x, np.tan(t) * sigma_z) / q
    rock = np.linspace(-reach, reach, 401)
    exit_angle = t + np.linspace(-0.015, 0.015, 1201)
    qx = k * (np.cos(exit_angle) - np.cos(t + rock[:, None]))
    qz = k * (np.sin(exit_angle) + np.sin(t + rock[:, None]))
    signal = np.exp(-(qx/sigma_x)**2/2 - ((qz-q)/sigma_z)**2/2)
    signal = trapezoid(signal, exit_angle, axis=1)
    found = q * trapezoid(signal, rock) / signal.max()
    wanted = np.sqrt(2*pi) * np.hypot(sigma_x, np.tan(t) * sigma_z)
    assert abs(found / wanted - 1) < 3e-3

# Lattice-plane slope around randomly placed screw dislocations.
screw_density_cm2 = 1e8
screw_density = screw_density_cm2 / 1e14
core, outer = 1.0, 1 / np.sqrt(screw_density)
radius = np.geomspace(core, outer, 401)
azimuth = (np.arange(64) + 0.5) * 2 * pi / 64
point = radius[:, None] * np.exp(1j * azimuth)
step = 1e-3 * radius[:, None]
slope = c_axis * np.angle((point + step) / (point - step)) / (4 * pi * step)
mean_square = screw_density * trapezoid(
    2 * pi * radius**2 * np.mean(slope**2, axis=1), np.log(radius))
log_formula = screw_density * c_axis**2 * np.log(outer / core) / (4 * pi)
assert abs(mean_square / log_formula - 1) < 1e-3
screw_breadth = np.sqrt(2 * pi * mean_square)
sag = Q[-1] * (y_mixed[-1] / Q[-1]) ** 2 / 2
sag_ratio = sag / (2 * pi / thickness)


def show(label, result):
    print(f"{label}: L {result[0]:.1f} nm, tilt {result[1]/arcsec:.2f} arcsec")


print(f"rough c axis {c_axis:.4f} nm; photon energy {photon_energy:.0f} eV")
print(f"wavelength {wavelength:.5f} nm; k {k:.3f} 1/nm")
print(f"true L {L_true:.0f} nm = {10*L_true:.0f} angstrom")
print(f"true tilt {tilt_true/arcsec:.0f} arcsec = {1000*tilt_true:.4f} mrad")
print(f"size breadth {size_breadth:.6f} 1/nm; mean block {mean_width:.0f} nm")
print("Lorentzian size, Gaussian tilt, noiseless breadths:")
for j, order in enumerate(orders):
    print(f"000{order}: Q {Q[j]:.3f} 1/nm, theta {np.degrees(theta[j]):.2f} deg")
    print(f"  tilt part {tilt_true*Q[j]:.6f}, y {y_mixed[j]:.6f} 1/nm")
    print(f"  angular breadth {y_mixed[j]/Q[j]/arcsec:.2f} arcsec")
print("Fits to noiseless data (first letter size, second tilt):")
for pair, (lin, quad) in rule_results.items():
    show(pair + " linear", lin)
    show(pair + " quadrature", quad)
print(f"LG largest misfit: linear {misfit_lin:.3f} %, quad {misfit_quad:.3f} %")
print(f"0.9 factor with Lorentzian FWHM: L {L_wrong_factor:.1f} nm")
print(f"noise: {runs} runs, peak {peak_counts:.0f}, floor {background:.0f} counts")
print(f"scan +/-{scan[-1]:.0f} arcsec, step {scan[1]-scan[0]:.0f} arcsec")
for j, order in enumerate(orders):
    print(f"000{order} mean breadth {mean_fit[j,0]:.2f} arcsec, "
          f"scatter {scatter[j]:.2f} %")
    print(f"  Lorentz part {mean_fit[j,1]:.2f}, Gauss {mean_fit[j,2]:.2f} arcsec")
for name, values in noisy.items():
    show("noisy mean, " + name, values.mean(axis=0))
    show("  standard deviation", values.std(axis=0, ddof=1))
print("Neglected effects, fitted by the mixed rule:")
show(f"resolution {resolution/arcsec:.0f} arcsec", with_resolution)
show(f"bow {bow_radius/1e9:.0f} m, beam {beam/1e6:.0f} mm", with_bow)
show(f"open detector, film {thickness:.0f} nm", with_thickness)
show(f"open detector, strain {strain:.0e}", with_strain)
print(f"bow breadth {bow_breadth:.6f} 1/nm")
print(f"0006 sag one breadth off peak / thickness breadth {sag_ratio:.4f}")
print(f"screws {screw_density_cm2:.0e} cm^-2, cutoffs {core:.0f}, {outer:.0f} nm")
print(f"  Gaussian-equivalent slope breadth {screw_breadth/arcsec:.1f} arcsec")
print("every check passed")
```

Output:

```
rough c axis 0.5185 nm; photon energy 8050 eV
wavelength 0.15402 nm; k 40.795 1/nm
true L 500 nm = 5000 angstrom
true tilt 200 arcsec = 0.9696 mrad
size breadth 0.012566 1/nm; mean block 250 nm
Lorentzian size, Gaussian tilt, noiseless breadths:
0002: Q 24.236 1/nm, theta 17.28 deg
  tilt part 0.023500, y 0.032041 1/nm
  angular breadth 272.69 arcsec
0004: Q 48.472 1/nm, theta 36.45 deg
  tilt part 0.047000, y 0.055281 1/nm
  angular breadth 235.24 arcsec
0006: Q 72.708 1/nm, theta 63.02 deg
  tilt part 0.070500, y 0.078690 1/nm
  angular breadth 223.23 arcsec
Fits to noiseless data (first letter size, second tilt):
LL linear: L 500.0 nm, tilt 200.00 arcsec
LL quadrature: L 258.0 nm, tilt 227.64 arcsec
GG linear: L 1474.4 nm, tilt 190.15 arcsec
GG quadrature: L 500.0 nm, tilt 200.00 arcsec
LG linear: L 719.7 nm, tilt 198.32 arcsec
LG quadrature: L 324.7 nm, tilt 218.00 arcsec
GL linear: L 708.4 nm, tilt 182.91 arcsec
GL quadrature: L 331.2 nm, tilt 202.75 arcsec
LG largest misfit: linear 0.096 %, quad 0.936 %
0.9 factor with Lorentzian FWHM: L 706.9 nm
noise: 100 runs, peak 10000, floor 10 counts
scan +/-1200 arcsec, step 10 arcsec
0002 mean breadth 272.71 arcsec, scatter 0.21 %
  Lorentz part 106.74, Gauss 200.18 arcsec
0004 mean breadth 235.28 arcsec, scatter 0.23 %
  Lorentz part 53.45, Gauss 200.05 arcsec
0006 mean breadth 223.17 arcsec, scatter 0.21 %
  Lorentz part 35.73, Gauss 199.88 arcsec
noisy mean, linear: L 718.8 nm, tilt 198.25 arcsec
  standard deviation: L 10.9 nm, tilt 0.72 arcsec
noisy mean, quadrature: L 324.5 nm, tilt 217.96 arcsec
  standard deviation: L 2.6 nm, tilt 0.48 arcsec
noisy mean, mixed: L 499.5 nm, tilt 199.94 arcsec
  standard deviation: L 7.0 nm, tilt 0.68 arcsec
Neglected effects, fitted by the mixed rule:
resolution 12 arcsec: L 500.0 nm, tilt 200.36 arcsec
bow 10 m, beam 1 mm: L 453.2 nm, tilt 198.05 arcsec
open detector, film 2000 nm: L 523.8 nm, tilt 206.27 arcsec
open detector, strain 1e-04: L 532.9 nm, tilt 204.42 arcsec
bow breadth 0.008159 1/nm
0006 sag one breadth off peak / thickness breadth 0.0136
screws 1e+08 cm^-2, cutoffs 1, 1000 nm
  Gaussian-equivalent slope breadth 198.8 arcsec
every check passed
```
